# Does conformal deposition followed by isotropic etch-back smooth every edge defect?

**Question**

I have a patterned line whose edge, seen from above, carries two defects: a notch 6 nm wide and 10 nm deep, and a triangular spike 4 nm wide at its base and 6 nm high. I plan to deposit 5 nm of SiO₂ conformally and then remove 5 nm with an isotropic etch. The film rounds everything it covers, and the etch has no preferred direction, so I expect both defects to come out smoother, along with the general roughness of the edge. Is that right? Would repeating the cycle, or reversing the two steps, make a difference?

**Answer**

The notch is filled up to a shallow dimple. The spike keeps its height and its sharp tip, and gains material at its foot. The rounding you see after deposition is real, but on the spike the etch undoes it. All of this follows from one geometric rule.

**What the two steps do**

I treat the edge as a curve in the plane of the wafer, the same at every height of the line. This leaves out the two ends of the line's height. After deposit–etch, the corner with a flat substrate keeps a fillet of film up to one film thickness high, and the filled notch has a shallow dimple in the top face of the line as well as in its edge. Call the solid $S$ and the film thickness $d$. Both steps move the surface along its normal at a uniform speed, no void becomes enclosed, and films that meet inside a notch fuse into sound material. The last two assumptions matter, and I return to them.

During deposition, a gas point is covered once the front has travelled the distance to the nearest point of $S$. The straight segment to that nearest point lies in gas, so nothing delays the front. The coated solid is therefore the set of points within $d$ of $S$, and the remaining gas consists of the points $c$ with

$$\mathrm{dist}(c,S)>d .$$

The etch works the same way from the gas side. A point $x$ is removed if some remaining gas point $c$ is closer than $d$:

$$|x-c|<d\quad\text{and}\quad \mathrm{dist}(c,S)>d .$$

The first condition says that $x$ lies in the open disc of radius $d$ about $c$. The second says that this disc misses $S$. Hence:

*After the cycle, the gas region is the union of all discs of radius $d$ that fit in the original gas.*

Imagine rolling a disc of radius $d$ along the edge from outside. What it can reach is gas, and what it cannot reach is filled. (Borderline fits, such as a slot of width $2d$, are set aside.) Three consequences follow.

1. Every such disc misses $S$, so the original solid is never removed. With equal thicknesses, the etch rate of the line material does not enter.
2. A point of the original edge stays exposed if an outside disc of radius $d$ can touch it and be withdrawn freely.
3. A second identical cycle does nothing. The discs that made up the new gas region still fit in it, and no new ones fit, because the solid has not shrunk.

If the solid lies below a curve $y=p(x)$, the coated edge is the upper envelope of discs centred on that curve, and the etched edge is the lower envelope of discs centred on the coated one:

$$H(x)=\max_u\left[p(u)+\sqrt{d^2-(x-u)^2}\right],$$

$$p_{\rm new}(x)=\min_u\left[H(u)-\sqrt{d^2-(x-u)^2}\right].$$

The computed profiles below come from these two operations on a grid of step 0.01 nm. As a separate test, I found the coated and etched regions from distances on a two-dimensional grid of 0.1 nm pixels. The two final edges differ by 0.02 nm on average along the edge, well below a pixel.

**The notch**

Put the mouth corners at $(\pm w/2,0)$, with $w<2d$. A disc lowered on the axis comes to rest on both corners. Its centre is then at height $\sqrt{d^2-w^2/4}$, and its lowest point is $d$ below that, so the depth left is

$$s=d-\sqrt{d^2-\frac{w^2}{4}} .$$

Could a disc pivoting on one corner reach deeper? Let its centre be at $a>0$, so that it pivots on the right corner. Its lower arc is a shifted copy of the centred arc. Since the arc is convex, shifting it to the right lowers its slope at each $x$, so the difference (pivoted minus centred) decreases with $x$. That difference vanishes at the right corner, so it is positive everywhere to the left of it. The pivoted disc is shallower there, and the final surface is the centred arc through both corners. This holds if the notch is deeper than $s$, so that the disc does not touch its floor first.

For your notch,

$$s=5-\sqrt{25-9}=1.0\ \text{nm},$$

so a depth of 10 nm becomes 1 nm. For narrow notches, $\sqrt{1-\epsilon}\approx1-\epsilon/2$ with $\epsilon=w^2/4d^2$ gives $s\approx w^2/8d$. A 2 nm notch keeps about 0.1 nm.

For $w>2d$ the disc drops in and reaches the floor. The full depth survives, and only the bottom corners are filled. The change at $w=2d$ is abrupt: with $d=5$ nm and a depth of 10 nm, a notch 9.8 nm wide keeps 4.0 nm, while one 10.2 nm wide keeps all 10 nm.

**The spike**

Let the spike have base $b$, height $h$ and flanks inclined at $\varphi$ to the straight edge, which I call the floor. Here

$$\tan\varphi=\frac{2h}{b}=3,\qquad \varphi=71.6^\circ,\qquad \cos\varphi=0.316 .$$

Start with the tip, at $(0,h)$. After deposition, the points just outside it have the tip itself as their nearest solid point, so the coated surface there is an arc of radius $d$ centred on the tip. The computed radius is 5.0 nm. This is the smooth bump that suggests the defect is being cured. The etch then moves each point of the arc inward along its normal, that is, along a radius. After a time corresponding to depth $z$ the arc has radius $d-z$, and at $z=d$ it has shrunk to its centre, the original tip. The computed height after the cycle is 6.0 nm.

Now take a point on the flank at distance $\ell$ from the foot. A disc touching the flank there has its centre a distance $d$ along the outward normal, at height $\ell\sin\varphi+d\cos\varphi$. It clears the floor if this height is at least $d$:

$$\ell\sin\varphi\ge d(1-\cos\varphi)
\quad\Rightarrow\quad
\ell\ge t=d\,\frac{1-\cos\varphi}{\sin\varphi}=d\tan\frac{\varphi}{2}.$$

The flank beyond $t$ is unchanged. Below it, the disc cannot enter the corner between flank and floor, and a fillet of radius $d$ remains. For your spike $t=3.60$ nm, and the flank length is $\sqrt{6^2+2^2}=6.32$ nm. The fillet climbs to a height $t\sin\varphi=3.42$ nm, and the upper 2.58 nm of the spike is as it was.

The fillet's area follows from the figure formed by the foot, the two tangent points and the disc centre. It consists of two right triangles with legs $d$ and $t$, of total area $dt$. The disc occupies a sector of it. The angle at the foot is $\pi-\varphi$ and two angles are right angles, so the sector angle is $\varphi$. Thus

$$A_{\rm fillet}=dt-\frac{d^2\varphi}{2}=d^2\left(\tan\frac{\varphi}{2}-\frac{\varphi}{2}\right).$$

Both fillets together have 4.81 nm², and the computed profile gives 4.84 nm². So "the protrusion is unchanged" is true of its tip, height and upper flanks, but not of its foot.

A thicker film does not help. When $t$ exceeds the flank length, here for $d$ above about $5\times6.32/3.60=8.8$ nm, the flanks are buried completely and the spike becomes a broad cusped hill. Its height is still $h$, because a disc of any radius can touch the tip from straight above.

**Ordinary roughness**

Take an edge $y=-A\cos kx$. With slope angle $\theta$, so that $\tan\theta=y'$, the signed curvature is

$$\kappa=\frac{d(\sin\theta)}{dx}=\frac{y''}{(1+y'^2)^{3/2}}\le Ak^2 ,$$

since $y''\le Ak^2$ and the denominator is at least 1. On the lower arc of a disc, $d(\sin\theta)/dx=1/d$. Let the disc touch the edge at any point. If $1/d\ge Ak^2$, the arc's slope gains on that of the edge to the right of contact and falls behind it to the left, so the arc stays above the edge on both sides. Every point can be touched, and the cycle changes nothing when

$$d\le\frac{1}{Ak^2}.$$

For larger $d$ the disc cannot reach the valley bottom. It rests on two symmetric points $\pm x_0$. A disc touching at $x_0$ has its centre at horizontal position $x_0-d\sin\theta$, which must be zero:

$$x_0=d\sin\theta,\qquad \tan\theta=Ak\sin kx_0 .$$

Its centre is $d\cos\theta$ above the contact point and its lowest point is $d$ below the centre, so the new valley is at

$$y_v=-A\cos kx_0+d\cos\theta-d .$$

With $A=2$ nm and $d=5$ nm held fixed:

- Period 30 nm: the valley radius $1/Ak^2$ is 11.4 nm, larger than $d$. The rms roughness stays at 1.41 nm.
- Period 15 nm: the valley radius is 2.85 nm. The valley rises from −2.00 to −1.61 nm, the crest stays at +2.00 nm, and the rms falls from 1.41 to 1.31 nm, by about 7.5%.

The computed valley agrees with $y_v$ to within 0.002 nm. Even where the cycle acts on this edge, it acts on the valleys alone.

**Reversing the steps**

Etching first and depositing afterwards exchanges the roles of solid and gas. The final solid is the union of discs of radius $d$ that fit inside the original solid. Such a disc can push up between the base corners of the spike only as far as

$$d-\sqrt{d^2-\frac{b^2}{4}}=5-\sqrt{25-4}=0.42\ \text{nm},$$

so the spike nearly disappears. A disc inside the solid can touch the notch floor, so the notch keeps its 10 nm depth, and its mouth corners become rounded. This order does consume the line material, which must therefore etch uniformly by the intended 5 nm. The outer 5 nm of the finished line is then SiO₂, and the same film covers the substrate between the lines, because no etch follows to remove it. The etch also attacks the opposite edge of the line, so more than $2d=10$ nm of line must remain behind the notch floor. With your 10 nm notch, a line less than 20 nm wide would be cut through during the etch.

You can run both orders in succession, but the first makes the other defect wider. After deposit–etch, the spike has fillets that are arcs of radius $d$ centred at $(\pm X,d)$, with $X=b/2+t=5.60$ nm. In the following etch–deposit cycle, a disc inside the solid, centred at $(0,-q)$, rises until it touches both arcs from the other side. Its centre is then $2d$ from theirs:

$$X^2+(d+q)^2=4d^2
\quad\Rightarrow\quad q=\sqrt{4d^2-X^2}-d .$$

The top of the disc is at $d-q$, so the bump left is

$$d-q=2d-\sqrt{4d^2-X^2}=10-\sqrt{100-31.4}=1.72\ \text{nm}.$$

Contact occurs midway between the centres, at height 0.86 nm. This is below the fillet top at 3.42 nm, so the disc does touch the arc as assumed.

In the opposite succession the spike is treated first. The notch mouth then has corners rounded with radius $d$, and $X=w/2+d=8$ nm. The same construction, turned upside down, leaves a notch depth of $10-\sqrt{100-64}=4.0$ nm. The computed results, all with 5 nm steps, are:

| Sequence | Spike left (nm) | Notch left (nm) |
|---|---|---|
| deposit–etch | 6.0 | 1.0 |
| etch–deposit | 0.42 | 10.0 |
| deposit–etch, then etch–deposit | 1.72 | 1.0 |
| etch–deposit, then deposit–etch | 0.42 | 4.0 |

Treat first the defect that matters more.

**Where the ideal result fails**

*Over-etch.* Suppose the etch runs $\delta$ too far and the line material etches at the film's rate. Each flank then recedes by $\delta$ along its normal, which lowers it vertically by $\delta/\cos\varphi$, and the tip where the flanks meet drops by the same amount. For 5% over-etch, $\delta=0.25$ nm and the tip drops by $0.25/0.316=0.79$ nm, while the floor drops by 0.25 nm. The spike ends up $6-0.79+0.25=5.46$ nm high, 9% lower than before. If the line etches three times faster than the film, $\delta$ becomes 0.75 nm and the spike ends up only about 4.4 nm high. At ten times the film's rate, $\delta$ is 2.5 nm. The exposed edge of the line then recedes by 2.5 nm. The tip drops by about 5 nm, less than $\delta/\cos\varphi$ because the slowly etching fillets shield the foot, so the spike still stands about 3.4 nm above the receded edge. Meanwhile the surface of the film in the notch recedes by only 0.25 nm. The middle of this filling, 1 nm below the edge after the ideal cycle, ends up 1.25 nm above it: the notch has become a bump. Some apparent smoothing of spikes can thus come from over-etch, which the equal-thickness cycle does not contain.

*An open seam.* The films on the two notch walls meet when each is $w/2=3$ nm thick. By then the floor has also risen by 3 nm, so the seam reaches down to a depth of 7 nm. If the films do not fuse and etchant enters the whole seam freely from the start, everything within 5 nm of the seam is removed. If the line material etches like the film, the notch becomes 10 nm wide and 12 nm deep, worse than before. If the line material resists the etch, the original notch reappears, since all the film inside it lies within 5 nm of the seam. Filling therefore depends on the seam healing.

*Supply of reactant.* At 1 Torr and 350 K, with a rough collision diameter of 0.4 nm, the mean free path is about 50 µm, so molecules fly from wall to wall in the notch. I computed the flux for diffuse re-emission, with gas entering through the mouth and a fixed sticking probability per impact. The ratio of the flux on the deepest part of the wall to that at the mouth is 0.998, 0.977 and 0.80 for sticking probabilities of 0.001, 0.01 and 0.1. If growth is proportional to flux and the flux ratio kept its initial value, the gap left deep in the notch when its mouth closes would be $w(1-\text{ratio})$: 0.01, 0.14 and 1.2 nm. These are underestimates, because the supply worsens as the slot narrows. Following the shape as it closes raises them to roughly 0.2, 0.6 and 2.2 nm. The last two are larger than one SiO₂ unit, about 0.36 nm, and would be voids. In self-limiting growth, a dose long enough to saturate the deep walls removes this dependence while the slot still admits the molecules.

*Surface energy.* A curved tip may etch faster than a flat wall. On an arc of radius $r$, removing one formula unit of volume $\Omega$ releases surface energy $\gamma\Omega/r$. With a rough $\gamma=0.3$ J/m², the length $\lambda=\gamma\Omega/k_BT$ is 2.8 nm at 350 K. Suppose a fraction $\chi$ of this energy lowers the etch barrier, so that the rate is multiplied by about $1+\chi\lambda/r$. As the arc shrinks from $d$ to the molecular size $a$, the extra recession is

$$\chi\lambda\int_a^d\frac{dr}{r}=\chi\lambda\ln\frac{d}{a}\approx0.7\ \text{nm}\quad\text{for }\chi=0.1 .$$

The value of $\chi$ is an assumption, the arc is treated apart from the flanks it joins, and the linear form is strained at the smallest radii, so this is an order of magnitude. With this $\chi$, the tip's sharpness cannot be trusted below about a nanometre, while most of the spike's height survives. As with over-etch, the spike loses height only if the line material itself etches. Evolving the whole coated profile, flanks included, with normal speed $1+\chi\lambda\kappa$ ($\kappa$ the curvature, positive on convex parts) gives a tip loss of about 1.1 nm for $\chi=0.1$, 1.9 nm for $\chi=0.3$ and 2.4 nm for $\chi=0.5$. The loss grows more slowly than $\chi$, but a value several times larger than 0.1 would still take a substantial part of the spike.

**Your process**

A few nanometres of SiO₂ from atomic layer deposition, followed by a radical-based etch, is the kind of process this model describes, as long as the radicals do not attack the line much faster than the film. Your notch and spike are large isolated defects; the sinusoids, with an rms of 1.4 nm, are nearer to ordinary edge roughness. Of the departures sized here, two can reverse the result for the notch: an unfused seam, which can reopen it, and an over-etch of a line that etches much faster than the film, which can turn it into a bump. An over-etch of 5%, if the line etches at the film's rate, and surface energy with the assumed $\chi=0.1$ each take roughly 1 nm or less off the spike. A directional ion component would break the assumption of isotropy, and I have not sized it. If the gap between the spike tip and the neighbouring line is below $2d=10$ nm, the film bridges it during deposition. With gas on both sides of the spike, the ideal etch cuts this bridge again unless the gap is below about 6 nm, but it leaves some film on the neighbouring line. A gap above 10 nm avoids both problems.

For your edge, then, use deposit–etch against narrow notches and, if the line is wide enough to survive the etch and an SiO₂ film left between the lines is acceptable, etch–deposit against narrow spikes. With exactly equal steps, repeating the same cycle at the same thickness gains nothing; if the line material etches, any over-etch adds up from cycle to cycle. Neither order removes undulations that are gentle on the scale of $d$. The main values are in the numerical output below.

## Calculated quantities

```
film thickness = etch depth d: 5.0 nm
notch width, depth: 6.0, 10.0 nm
spike base, height: 4.0, 6.0 nm
notch depth after cycle: 1.000 nm
dimple formula: 1.000 nm
notch width 2.0 nm: depth left 0.101 nm
notch width 9.8 nm: depth left 4.005 nm
notch width 10.2 nm: depth left 10.000 nm
tip radius while coated: 5.000 nm
spike height after cycle: 6.000 nm
flank inclination phi: 71.57 deg
flank length: 6.325 nm
fillet tangent length: 3.604 nm
fillet top, formula: 3.419 nm
fillet top, numerical (gap > 0.001 nm): 3.360 nm
untouched upper spike: 2.581 nm
both fillets, formula: 4.812 nm^2
both fillets, numerical: 4.842 nm^2
change by a second cycle: 8.9e-16 nm
sinusoid amplitude: 2.0 nm
period 15 nm: valley radius 2.85 nm
  valley, crest after: -1.614, 2.000 nm
  rms before, after: 1.414, 1.308 nm
period 30 nm: valley radius 11.40 nm
  valley, crest after: -2.000, 2.000 nm
  rms before, after: 1.414, 1.414 nm
etch first: spike left 0.417 nm
etch first: notch depth left 10.000 nm
deposit-etch, then etch-deposit: spike, notch left 1.722, 1.000 nm
etch-deposit, then deposit-etch: spike, notch left 0.417, 4.000 nm
over-etch: 0.25 nm
  tip loss, floor loss: 0.791, 0.250 nm
2D check: pixel 0.1 nm, mean mismatch 0.0200 nm
open seam reaches depth: 7.0 nm
notch reopened by seam: width 10.0 nm, depth 12.0 nm
sticking 0.001: deep/mouth wall flux 0.9977, gap at closure 0.014 nm
sticking 0.010: deep/mouth wall flux 0.9771, gap at closure 0.137 nm
sticking 0.100: deep/mouth wall flux 0.8026, gap at closure 1.184 nm
temperature, pressure: 350 K, 1.0 Torr
collision diameter (rough): 0.4 nm
mean free path: 51 um
SiO2 density (rough): 2200 kg/m^3
SiO2 surface energy (rough): 0.3 J/m^2
SiO2 formula-unit size: 0.36 nm
capillary length: 2.82 nm
assumed fraction in etch barrier: 0.1
estimated extra tip loss: 0.74 nm
```
